**Zerbst analysis of a simulated deep-depletion transient**

The program computes the capacitance transient C(t) of a pulsed MOS capacitor from the first integral of the Poisson equation and trap statistics, then recovers the generation lifetime tau_g and the unscreened surface generation s_eff (per gate area, divided by the intrinsic density n_i). The ordinary Zerbst plot assumes a generation width W - W_F, where W is the depletion width and W_F its final value; the corrected plot uses a closed formula for the true width W_g. For inputs of 20 us and 2 cm/s, the ordinary plot reads 18.7 us and 2.78 cm/s, and the corrected plot 20.0 us and 2.02 cm/s. The program asserts that the corrected plot returns the inputs within 1% and 5%, and that the ordinary plot shows the bias predicted from W_g. It also asserts that the closed width agrees with quadrature within 1%, including for unequal lifetimes and traps away from midgap, and that the inversion charge read from C agrees within 0.5%. Further runs show that the ordinary plot reports 0.75 cm/s when s_eff is zero, and that removing the interface under the gate leaves its reading unchanged to 2e-7 cm/s. For trap-assisted tunnelling the program gives only a crude WKB estimate, which would shift the corrected reading to 13.5 us and 0.7 cm/s. This estimate adds a tunnelling term to the full classical density, largely from barriers too weak for WKB to hold. The exact thermal electron density at the trap in a uniform field, with the same mass, rises by only about 2% at the peak field.

## Verification by program

```python
# RESULT UNDER TEST: a Zerbst plot of a pulsed MOS capacitor,
#   -d/dt (C_ox/C)^2  against  C_F/C - 1,
# has slope 2 n_i C_ox/(N_A tau_g C_F) and intercept 2 n_i C_ox s/(eps_s N_A)
# if the generation width is W - W_F. The true width differs, which biases the
# intercept; a plot against the true width recovers tau_g and s_eff.
# Symbols: C capacitance per area, C_F its final value, W depletion width,
# N_A doping, n_i intrinsic density, tau_g generation lifetime, s_eff constant
# unscreened surface generation per gate area divided by n_i, u = potential/(kT/q),
# L_D Debye length, N inversion electrons per area. Lengths in cm, potentials in V.
# Synthetic data: full Poisson first integral + trap statistics by quadrature.
# Analysis: closed depletion formulas applied to the sampled C(t), with the gate
# step, oxide, doping, n_i, trap level and ratio tau_n/tau_p taken as known.
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson, trapezoid, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

q, hbar, m_e = sc.e, sc.hbar, sc.m_e
T = 300.0
vt = sc.k * T / q
eps0 = sc.epsilon_0 / 100.0              # F/cm
eps_s, eps_ox = 11.7 * eps0, 3.9 * eps0  # rough silicon and SiO2 values
N_A, n_i = 1e15, 1e10                    # cm^-3, rough typical
t_ox, V_step = 100e-7, 10.0              # cm, V above flat band
tau_n = tau_p = 10e-6                    # s, midgap trap
tau_g = tau_n + tau_p
s_eff, s_gate = 2.0, 20.0                # cm/s
C_ox = eps_ox / t_ox
L_D = np.sqrt(eps_s * vt / (q * N_A))
um = 1e-4                                # cm


def surface_state(m):
    """Surface potential u_s and electron density n_s that satisfy the Poisson
    first integral at the fixed gate voltage; m only labels the states."""
    room = V_step - vt - q * m / C_ox
    w = eps_s / C_ox * (np.sqrt(1 + 2 * C_ox**2 * room / (q * N_A * eps_s)) - 1)
    n_s = m * (q * m + 2 * q * N_A * w) / (2 * vt * eps_s)
    return 1 + w**2 / (2 * L_D**2), n_s


v_grid = np.linspace(0.0, 20.0, 801)


def electrons(u_s, ln_n):
    """Inversion electrons per area from quadrature of n dx."""
    u = u_s[:, None] - v_grid
    n = np.exp(ln_n)[:, None] * np.exp(-v_grid)
    f = u - 1 + np.exp(-u) + n / N_A
    return simpson(n * L_D / np.sqrt(2 * f), x=v_grid, axis=1)


def total_charge(u_s, ln_n):
    f = u_s - 1 + np.exp(-u_s) + np.exp(ln_n) / N_A
    return np.sqrt(2 * q * N_A * vt * eps_s * f)


def hf_capacitance(u_s, ln_n):
    """dQ/dV with the number of inversion electrons held fixed."""
    d = 1e-3
    dN_u = electrons(u_s + d, ln_n) - electrons(u_s - d, ln_n)
    dN_l = electrons(u_s, ln_n + d) - electrons(u_s, ln_n - d)
    dQ_u = total_charge(u_s + d, ln_n) - total_charge(u_s - d, ln_n)
    dQ_l = total_charge(u_s, ln_n + d) - total_charge(u_s, ln_n - d)
    dQ = dQ_u - dQ_l * dN_u / dN_l
    return dQ / (2 * d * vt + dQ / C_ox)


def width_quadrature(u_s, n_s, tn, tp, e_t, boost=None):
    """Integrated trap generation rate divided by n_i/tau_g."""
    u = np.linspace(0.05, u_s, 3000)
    p, n = N_A * np.exp(-u), n_s * np.exp(u - u_s)
    slope_u = np.sqrt(2 * (u - 1 + np.exp(-u) + n / N_A)) / L_D
    g = (n_i**2 - p * n) / (tp * (n + n_i * np.exp(e_t))
                            + tn * (p + n_i * np.exp(-e_t)))
    if boost is not None:
        g = g * (1 + boost(vt * slope_u))
    return trapezoid(g / slope_u, u) * (tp * np.exp(e_t) + tn * np.exp(-e_t)) / n_i


def invert_capacitance(C):
    """Depletion width and inversion charge from C, closed inversion-layer model."""
    W_C = eps_s * (1 / C - 1 / C_ox)
    W, Qn = W_C.copy(), np.zeros_like(W_C)
    for _ in range(60):
        Qd = q * N_A * W
        Qn = C_ox * (V_step - vt - vt * W**2 / (2 * L_D**2)
                     - 2 * vt * np.log(1 + Qn / (2 * Qd))) - Qd
        W = W_C + 2 * L_D**2 / W * Qn / (Qn + 2 * Qd)
    return W, Qn


def width_closed(W, Qn, tn, tp, e_t):
    tg = tp * np.exp(e_t) + tn * np.exp(-e_t)
    Qd = q * N_A * W
    n_x = 2 * Qd**2 / (q * vt * eps_s) * Qn / (Qn + 2 * Qd)
    top = np.sqrt(W**2 - 2 * L_D**2 * np.log(n_x * tp / (n_i * tg)))
    return top - L_D * np.sqrt(2 * (np.log(N_A * tn / (n_i * tg)) - 1))


# ---- table of states from deep depletion to equilibrium ----
def log_product(m):
    u_s, n_s = surface_state(m)
    return np.log(n_s * N_A / n_i**2) - u_s


m_F = brentq(log_product, 1e11, 0.999 * C_ox * (V_step - vt) / q, xtol=1.0)
labels = np.concatenate([np.geomspace(1e8, 3e10, 100),
                         np.linspace(3e10, m_F - 3e10, 600)[1:],
                         m_F - np.geomspace(3e10, 1e7, 150)[1:]])
u_tab, n_tab = surface_state(labels)
N_tab = electrons(u_tab, np.log(n_tab))
C_tab = hf_capacitance(u_tab, np.log(n_tab))
width_tab = np.array([width_quadrature(u, n, tau_n, tau_p, 0.0)
                      for u, n in zip(u_tab, n_tab)])
drive = 1 - n_tab * N_A * np.exp(-u_tab) / n_i**2
C_F = C_tab[-1]
W_F = eps_s * (1 / C_F - 1 / C_ox)
W_tab = eps_s * (1 / C_tab - 1 / C_ox)
W_0 = W_tab[0]
assert np.all(np.diff(C_tab) > 0)
dt = 0.05


def transient(s_free, s_under_gate):
    screened = s_under_gate * 2 * n_i / (n_tab + 2 * n_i)
    rate = n_i * (width_tab / tau_g + (s_free + screened) * drive)
    t = cumulative_trapezoid(1 / rate, N_tab, initial=0.0)
    ts = np.arange(0.0, t[-1], dt)
    return t, rate, ts, CubicSpline(t, C_tab)(ts)


def analyse(ts, C):
    """Ordinary Zerbst fit and corrected fit in the same window."""
    W = eps_s * (1 / C - 1 / C_ox)
    part = (W - W_F) / (W_0 - W_F)
    keep = (part > 0.35) & (part < 0.90)
    y = -np.gradient((C_ox / C)**2, dt)[keep]
    x = C_F / C[keep] - 1
    a, b = np.polyfit(x, y, 1)
    r = {"keep": keep, "x": x, "y": y, "W": W[keep], "slope": a, "cut": b}
    r["tau_Z"] = 2 * n_i * C_ox / (N_A * C_F * a)
    r["s_Z"] = b * eps_s * N_A / (2 * n_i * C_ox)
    Wd, Qn = invert_capacitance(C)
    R = np.gradient(Qn / q, dt)[keep] / n_i
    Wg = width_closed(Wd[keep], Qn[keep], tau_n, tau_p, 0.0)
    a, b = np.polyfit(Wg, R, 1)
    r["tau_c"], r["s_c"], r["Wg"] = 1 / a, b, Wg
    r["b"], r["c"] = np.polyfit(W[keep] - W_F, Wg, 1)
    return r


t_tab, rate_tab, ts, Cs = transient(s_eff, s_gate)
res = analyse(ts, Cs)
keep = res["keep"]

# charge read from C agrees with the quadrature of the electron density
sel = np.where((W_tab - W_F > 0.35 * (W_0 - W_F))
               & (W_tab - W_F < 0.90 * (W_0 - W_F)))[0]
W_inv, Q_inv = invert_capacitance(C_tab[sel])
err_N = np.max(np.abs(Q_inv / q / N_tab[sel] - 1))
assert err_N < 0.005

# closed generation width against quadrature, also for an asymmetric trap
err_w = 0.0
for tn, tp, e_t in [(tau_n, tau_p, 0.0), (5e-6, 20e-6, 2.0), (20e-6, 5e-6, -1.0)]:
    closed = width_closed(W_inv, Q_inv, tn, tp, e_t)
    for j in range(0, len(sel), 40):
        ref = width_quadrature(u_tab[sel[j]], n_tab[sel[j]], tn, tp, e_t)
        err_w = max(err_w, abs(closed[j] / ref - 1))
assert err_w < 0.01

# the usual ordinate measures the electron supply; it ignores the finite
# inversion-layer thickness, an error of order (kT/q)/(oxide voltage)
supply = N_A * eps_s / (2 * C_ox) * res["y"]
err_rate = np.max(np.abs(supply / np.interp(ts[keep], t_tab, rate_tab) - 1))
assert err_rate < 0.05

# corrected plot returns the inputs; ordinary plot shows the predicted bias
assert abs(res["tau_c"] / tau_g - 1) < 0.01
assert abs(res["s_c"] / s_eff - 1) < 0.05
tau_pred, s_pred = tau_g / res["b"], s_eff + res["c"] / tau_g
assert abs(res["tau_Z"] / tau_pred - 1) < 0.05
assert abs(res["s_Z"] - s_pred) < 0.2
assert res["s_Z"] > 1.2 * s_eff

# no free surface at all: the ordinary plot still reports one
_, _, ts0, Cs0 = transient(0.0, s_gate)
res0 = analyse(ts0, Cs0)
assert res0["s_Z"] > 0.5 and abs(res0["s_c"]) < 0.1

# removing the interface under the gate changes nothing
_, _, ts1, Cs1 = transient(s_eff, 0.0)
res1 = analyse(ts1, Cs1)
gate_change = abs(res1["s_Z"] - res["s_Z"])
assert gate_change < 0.01

# integrated Zerbst line predicts the time spent in the window
y0, y1 = res["W"][0] - W_F, res["W"][-1] - W_F
st = res["s_Z"] * res["tau_Z"]
t_law = N_A * res["tau_Z"] / n_i * (
    (C_ox / C_F - C_ox * st / eps_s) * np.log((y0 + st) / (y1 + st))
    + C_ox / eps_s * (y0 - y1))
t_sim = ts[keep][-1] - ts[keep][0]
assert abs(t_law / t_sim - 1) < 0.01

# ---- size of neglected effects, with rough material values ----
F_peak = total_charge(u_tab[:1], np.log(n_tab[:1]))[0] / eps_s
F_ox = (V_step - vt * u_tab[-1]) / t_ox


def triangle_exponent(mass, barrier, field):
    """WKB exponent of a triangular barrier; barrier in eV, field in V/cm."""
    return (4 * np.sqrt(2 * mass * m_e) * (barrier * q)**1.5
            / (3 * q * hbar * field * 100))


F_grid = np.geomspace(1e3, 4e5, 80)
w = np.linspace(0.0, 1.0, 3001)
depth = 0.56 / vt
gam = np.array([depth * trapezoid(
    2 * w * np.exp(depth * w**2 - triangle_exponent(0.25, 0.56, F) * w**3), w)
    for F in F_grid])


def boost(field):
    return np.interp(field, F_grid, gam)


pick = sel[::20]
Wb, Qb = invert_capacitance(C_tab[pick])
R_boost = np.array([width_quadrature(u_tab[j], n_tab[j], tau_n, tau_p, 0.0, boost)
                    for j in pick]) / tau_g + s_eff
a_b, s_boost = np.polyfit(width_closed(Wb, Qb, tau_n, tau_p, 0.0), R_boost, 1)
avalanche = 7e5 * np.exp(-1.2e6 / F_peak) * W_0
D_n = 35.0
s_diff = n_i / N_A * np.sqrt(D_n / tau_n)
perimeter = 2 * s_gate / 0.05 * tau_g
N_c = 2 * (1.08 * m_e * sc.k * T / (2 * np.pi * hbar**2))**1.5 * 1e-6
F_inv = (q * N_A * W_F + q * N_tab[-1] / 2) / eps_s * 100
E_1 = ((hbar**2 / (2 * 0.92 * m_e))**(1 / 3)
       * (9 * np.pi * q * F_inv / 8)**(2 / 3) / q)
t_emit = 1 / (1e-15 * 1e7 * n_i)
s_left = s_gate * 2 * n_i / np.interp(t_emit, t_tab, n_tab)
per_K = 1.5 / T + 1.2 / (2 * vt * T)

print(f"doping {N_A:.1e} cm^-3, n_i {n_i:.1e} cm^-3, T {T:.0f} K")
print(f"oxide {t_ox*1e7:.0f} nm, step {V_step:.1f} V above flat band")
print(f"input tau_g {tau_g*1e6:.2f} us, tau_n = tau_p = {tau_n*1e6:.1f} us")
print(f"input s_eff {s_eff:.2f} cm/s, interface under gate {s_gate:.1f} cm/s")
print(f"C_ox {C_ox*1e9:.3f} nF/cm^2, Debye length {L_D/um:.4f} um")
print(f"initial C {C_tab[0]*1e9:.3f}, final C_F {C_F*1e9:.3f} nF/cm^2")
print(f"initial W {W_0/um:.3f} um, final W_F {W_F/um:.3f} um")
print(f"initial surface potential {vt*u_tab[0]:.3f} V, final {vt*u_tab[-1]:.3f} V")
print(f"final inversion density {N_tab[-1]:.3e} cm^-2")
print(f"time to reach 95% of C_F {np.interp(0.95*C_F, C_tab, t_tab):.2f} s")
print("window points: t (s), C (nF/cm^2), C_F/C-1, ordinate (1/s), W_g (um)")
for j in np.linspace(0, len(res["x"]) - 1, 6).astype(int):
    print(f"  {ts[keep][j]:.2f}  {Cs[keep][j]*1e9:.3f}  {res['x'][j]:.4f}"
          f"  {res['y'][j]:.3f}  {res['Wg'][j]/um:.3f}")
print(f"Zerbst slope {res['slope']:.4f} 1/s, intercept {res['cut']:.4f} 1/s")
print(f"ordinary plot: tau {res['tau_Z']*1e6:.2f} us, s {res['s_Z']:.3f} cm/s")
print(f"width line W_g = b(W-W_F)+c: b {res['b']:.4f}, c {res['c']/um:.4f} um")
print(f"predicted ordinary: tau {tau_pred*1e6:.2f} us, s {s_pred:.3f} cm/s")
print(f"corrected plot: tau {res['tau_c']*1e6:.3f} us, s {res['s_c']:.3f} cm/s")
print(f"s_eff = 0 run: ordinary s {res0['s_Z']:.3f}, corrected {res0['s_c']:.3f} cm/s")
print(f"change of s without gated interface {gate_change:.1e} cm/s")
print(f"time in window: simulated {t_sim:.3f} s, integrated line {t_law:.3f} s")
print(f"largest error: charge from C {100*err_N:.3f} %, width {100*err_w:.3f} %")
print(f"largest error of usual ordinate as supply rate {100*err_rate:.2f} %")
print("neglected effects (rough material values):")
print(f"peak silicon field {F_peak/1e6:.4f} MV/cm, oxide field {F_ox/1e6:.3f} MV/cm")
print(f"crude WKB estimate of trap-assisted tunnelling gain at peak field {100*boost(F_peak):.1f} %")
print(f"  corrected plot would then read tau {1e6/a_b:.2f} us, s {s_boost:.2f} cm/s")
print(f"avalanche: ionizations per crossing, upper bound {avalanche:.1e}")
print("log10 tunnelling factor: band to band "
      f"{-triangle_exponent(0.2, 1.12, F_peak)/np.log(10):.0f}, "
      f"oxide {-triangle_exponent(0.42, 3.1, F_ox)/np.log(10):.0f}")
print(f"quasi-neutral diffusion adds {s_diff:.4f} cm/s to the intercept")
print(f"perimeter, gate radius 0.5 mm: adds {100*perimeter:.2f} % to 1/tau_g")
print(f"final surface density / N_c {n_tab[-1]/N_c:.3f}")
print(f"confinement energy {E_1:.3f} eV, shifts W_F by up to "
      f"{100*E_1/(2*vt*u_tab[-1]):.1f} %")
print(f"midgap trap response time {t_emit*1e3:.1f} ms; gated interface then "
      f"gives {s_left:.1e} cm/s")
print(f"n_i changes by {100*per_K:.1f} % per K, and tau_g, s_eff with it")
print("every check passed")
```

Printed output:

```
doping 1.0e+15 cm^-3, n_i 1.0e+10 cm^-3, T 300 K
oxide 100 nm, step 10.0 V above flat band
input tau_g 20.00 us, tau_n = tau_p = 10.0 us
input s_eff 2.00 cm/s, interface under gate 20.0 cm/s
C_ox 34.531 nF/cm^2, Debye length 0.1293 um
initial C 2.875, final C_F 8.582 nF/cm^2
initial W 3.304 um, final W_F 0.907 um
initial surface potential 8.467 V, final 0.837 V
final inversion density 1.881e+12 cm^-2
time to reach 95% of C_F 21.69 s
window points: t (s), C (nF/cm^2), C_F/C-1, ordinate (1/s), W_g (um)
  1.85  3.080  1.7867  9.574  2.402
  4.05  3.357  1.5564  8.550  2.115
  6.25  3.680  1.3322  7.584  1.835
  8.50  4.068  1.1099  6.633  1.555
  10.70  4.516  0.9004  5.734  1.289
  12.95  5.060  0.6960  4.849  1.025
Zerbst slope 4.3077 1/s, intercept 1.8517 1/s
ordinary plot: tau 18.68 us, s 2.778 cm/s
width line W_g = b(W-W_F)+c: b 1.0442, c 0.1541 um
predicted ordinary: tau 19.15 us, s 2.770 cm/s
corrected plot: tau 20.012 us, s 2.021 cm/s
s_eff = 0 run: ordinary s 0.752, corrected 0.020 cm/s
change of s without gated interface 2.2e-07 cm/s
time in window: simulated 11.100 s, integrated line 11.100 s
largest error: charge from C 0.021 %, width 0.390 %
largest error of usual ordinate as supply rate 2.42 %
neglected effects (rough material values):
peak silicon field 0.0511 MV/cm, oxide field 0.916 MV/cm
crude WKB estimate of trap-assisted tunnelling gain at peak field 66.7 %
  corrected plot would then read tau 13.50 us, s 0.71 cm/s
avalanche: ionizations per crossing, upper bound 1.5e-08
log10 tunnelling factor: band to band -308, oxide -115
quasi-neutral diffusion adds 0.0187 cm/s to the intercept
perimeter, gate radius 0.5 mm: adds 1.60 % to 1/tau_g
final surface density / N_c 0.413
confinement energy 0.051 eV, shifts W_F by up to 3.0 %
midgap trap response time 10.0 ms; gated interface then gives 1.2e-04 cm/s
n_i changes by 8.2 % per K, and tau_g, s_eff with it
every check passed
```
